# Thermoelectric Moments, Resonances and Energy Shifts in a Spin-Split Quantum Dot: verification in Python

```python
# Result under test: for a coherent two-lead conductor with two spin channels,
# the linear response of (number, spin, heat) currents is a symmetric matrix
# built from the moments M_n = integral of x^n * transmission(x) * k(x) dx,
# x = (E - mu)/(kB T), k(x) = 1/(4 cosh(x/2)^2).
# Counting energy from mu + c changes the heat-like current by -c * J_N and
# keeps the matrix symmetric only if the number force becomes X_N + c * X_Q.
# Forces: X_N = dmu/T, X_Q = dT/T^2 (left minus right). Energies are in meV,
# temperatures in K. A level is a pair (centre, half-width), in units of kB T
# inside the quadrature. "low" and "high" name the two Zeeman levels.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import expit

mp.mp.dps = 30
KB = const.k / const.e * 1e3
H = const.h / const.e * 1e3
AW = const.e * 1e-3 * 1e18          # meV/s to aW
WINDOW = 50.0
NODES, WEIGHTS = np.polynomial.legendre.leggauss(10)


def thermal_kernel(x):
    y = np.exp(-np.abs(x))
    return y / (1 + y) ** 2


def panel_integrals(function, left, right):
    half = (right - left) / 2
    x = ((left + right) / 2)[:, None] + half[:, None] * NODES
    return (function(x) * WEIGHTS).sum(axis=-1) * half


def adaptive_moments(levels, reference=0.0, tol=1e-11, seeded=True):
    """Moments 0, 1, 2 of (x - reference); also panel count and error."""
    def integrand(x):
        t = sum(g**2 / ((x - e)**2 + g**2) for e, g in levels)
        t = t * thermal_kernel(x)
        y = x - reference
        return np.array([t, y * t, y * y * t])

    edges = {-WINDOW, 0.0, WINDOW}
    if seeded:
        for e, g in levels:
            candidates = [e]
            distance = g
            while distance < 2 * WINDOW:
                candidates += [e - distance, e + distance]
                distance *= 4
            edges.update(p for p in candidates if abs(p) < WINDOW)
    edges = np.array(sorted(edges))
    left, right = edges[:-1], edges[1:]
    for _ in range(60):
        middle = (left + right) / 2
        coarse = panel_integrals(integrand, left, right)
        fine = (panel_integrals(integrand, left, middle)
                + panel_integrals(integrand, middle, right))
        total = fine.sum(axis=1)
        scale = np.array([total[0], np.sqrt(total[0] * total[2]), total[2]])
        error = (np.abs(fine - coarse) / scale[:, None]).max(axis=0)
        if error.sum() <= tol:
            return total, len(left), error.sum()
        split = error > tol / len(left)
        left, right = (np.concatenate([left, middle[split]]),
                       np.concatenate([np.where(split, middle, right),
                                       right[split]]))
    raise RuntimeError("adaptive quadrature did not converge")


def trigamma_moments(e, g):
    """Closed form for one level of unit peak transmission."""
    z = mp.mpc(e, g)
    w = 1j / (2 * mp.pi) * mp.psi(1, mp.mpf(1) / 2 - 1j * z / (2 * mp.pi))
    return np.array([float(g * mp.im(w)), float(g * mp.im(z * w)),
                     float(g * (g + mp.im(z * z * w)))])


def scaled_error(value, exact):
    scale = np.array([exact[0], np.sqrt(exact[0] * exact[2]), exact[2]])
    return np.max(np.abs(value - exact) / scale)


# Quadrature against the closed form, from broad to very narrow levels.
worst_quadrature = 0.0
for e, g in [(1.87, 0.0116), (-3.0, 1e-6), (0.0, 0.5), (5.0, 2.0), (12.0, 1e-3)]:
    value = adaptive_moments([(e, g)], tol=1e-9)[0]
    worst_quadrature = max(worst_quadrature,
                           scaled_error(value, trigamma_moments(e, g)))
assert worst_quadrature < 1e-9

# A narrow level beside a broad one: what happens without resonance edges.
STRESS_TOL = 1e-8
positions = np.linspace(0.33, 2.97, 20)
missed, worst_seeded, worst_unseeded = 0, 0.0, 0.0
for position in positions:
    pair = [(0.0, 0.5), (position, 1e-6)]
    exact = sum(trigamma_moments(e, g) for e, g in pair)
    with_edges = scaled_error(adaptive_moments(pair, tol=STRESS_TOL)[0], exact)
    without = scaled_error(
        adaptive_moments(pair, tol=STRESS_TOL, seeded=False)[0], exact)
    worst_seeded = max(worst_seeded, with_edges)
    worst_unseeded = max(worst_unseeded, without)
    missed += without > 10 * STRESS_TOL
assert worst_seeded < STRESS_TOL
assert missed > len(positions) / 2


def chain_transmission(energy, level, t_left, t_right):
    """Wave matching through one level between chains of unit hopping."""
    z = np.exp(1j * np.arccos(-energy / 2))
    matrix = np.array([[energy + z, t_left, 0],
                       [t_left, energy - level, t_right],
                       [0, t_right, energy + z]], dtype=complex)
    source = np.array([-(energy + 1 / z), -t_left, 0])
    return abs(np.linalg.solve(matrix, source)[2]) ** 2


# Lorentzian transmission from wave matching, and equality of directions.
t_left, t_right, chain_level = 0.005, 0.008, 1e-4
gamma_l, gamma_r = 2 * t_left**2, 2 * t_right**2
worst_chain = 0.0
for offset in (-2.0, -0.5, 0.0, 0.7, 3.0):
    energy = chain_level + offset * (gamma_l + gamma_r)
    direct = chain_transmission(energy, chain_level, t_left, t_right)
    reverse = chain_transmission(energy, chain_level, t_right, t_left)
    lorentz = gamma_l * gamma_r / ((energy - chain_level)**2
                                   + (gamma_l + gamma_r)**2 / 4)
    worst_chain = max(worst_chain, abs(direct / lorentz - 1))
    assert abs(direct / reverse - 1) < 1e-9
assert worst_chain < 1e-3            # finite bandwidth of the chains

# Worked example: an InP quantum dot with rough typical material values.
T, FIELD, G_FACTOR = 1.0, 4.0, 1.2
MASS, PERMITTIVITY, RADIUS = 0.08, 12.5, 10e-9
MEAN_LEVEL, GAMMA_LEAD = 0.30, 0.001
D_MU, D_T, SHIFT = 0.005, 0.010, 0.10
kT = KB * T
mu_bohr = const.physical_constants["Bohr magneton"][0] / const.e * 1e3
zeeman = G_FACTOR * mu_bohr * FIELD
levels = np.array([MEAN_LEVEL - zeeman / 2, MEAN_LEVEL + zeeman / 2])
half_width = GAMMA_LEAD                # (Gamma_L + Gamma_R)/2, equal leads
g_red, c_red = half_width / kT, SHIFT / kT


def spin_moments(level_pair, reference=0.0):
    return [adaptive_moments([(e / kT, g_red)], reference)[0]
            for e in level_pair]


def response_matrix(moments):
    s, d = moments[0] + moments[1], moments[0] - moments[1]
    return np.array([[s[0], d[0], s[1]], [d[0], s[0], d[1]],
                     [s[1], d[1], s[2]]])


def bias_currents(level_pair, mu, dmu_pair, dT, reference=0.0):
    """Finite-bias Landauer currents (number, spin, heat from left lead)."""
    u = np.linspace(-12, 12, 8001)
    weight = half_width / np.cosh(u) * (u[1] - u[0])
    number, heat = [], 0.0
    for level, dmu in zip(level_pair, dmu_pair):
        E = level + half_width * np.sinh(u)
        f_left = expit(-(E - mu - dmu / 2) / (KB * (T + dT / 2)))
        f_right = expit(-(E - mu + dmu / 2) / (KB * (T - dT / 2)))
        flow = weight * (f_left - f_right) / H
        number.append(flow.sum())
        heat += (flow * (E - mu - dmu / 2 - reference)).sum()
    return np.array([number[0] + number[1], number[0] - number[1], heat])


def measured_response(level_pair, mu=0.0, flux_shift=0.0, force_shift=0.0):
    """Derivatives of the finite-bias currents, in dimensionless form."""
    amplitude = np.array([1e-4 * KB, 1e-4 * KB, 1e-4 / T])
    result = np.zeros((3, 3))
    for j in range(3):
        X = np.zeros(3)
        X[j] = amplitude[j]
        X[0] -= force_shift * X[2]
        dmu = T * np.array([X[0] + X[1], X[0] - X[1]])
        dT = T**2 * X[2]
        plus = bias_currents(level_pair, mu, dmu, dT, flux_shift)
        minus = bias_currents(level_pair, mu, -dmu, -dT, flux_shift)
        result[:, j] = (plus - minus) / (2 * amplitude[j])
    units = np.array([1, 1, kT])
    return result / (T / H) / np.outer(units, units)


def close(a, b):
    return np.allclose(a, b, rtol=1e-6, atol=1e-9)


moments = spin_moments(levels)
for e, m in zip(levels / kT, moments):
    assert scaled_error(m, trigamma_moments(e, g_red)) < 1e-10
M = response_matrix(moments)
M_shift = response_matrix(spin_moments(levels, c_red))
M_gate = response_matrix(spin_moments(levels - SHIFT))

measured = measured_response(levels)
assert close(measured, M) and close(measured, measured.T)
measured_shift = measured_response(levels, 0.0, SHIFT, SHIFT)
assert close(measured_shift, M_shift)
assert close(measured_shift, measured_shift.T)
old_forces = measured_response(levels, 0.0, SHIFT, 0.0)
asymmetry = old_forces[2, 0] - old_forces[0, 2]
assert abs(asymmetry / (-c_red * M[0, 0]) - 1) < 1e-5
assert close(measured_response(levels + 0.5, 0.5), measured)
measured_gate = measured_response(levels - SHIFT)
assert close(measured_gate, M_gate) and close(measured_gate, measured_gate.T)

A = np.array([[1, 0, 0], [0, 1, 0], [-c_red, 0, 1]])
assert close(A @ M @ A.T, M_shift)
assert abs(np.linalg.det(M_shift) / np.linalg.det(M) - 1) < 1e-6
assert min(np.linalg.eigvalsh(M)) > 0 and min(np.linalg.eigvalsh(M_shift)) > 0
variance = M[2, 2] - M[0, 2]**2 / M[0, 0]
variance_shift = M_shift[2, 2] - M_shift[0, 2]**2 / M_shift[0, 0]
assert abs(variance_shift / variance - 1) < 1e-7

# Currents and entropy production for the example's biases.
units = np.array([1, 1, kT])
to_physical = (T / H) * np.outer(units, units)
X = np.array([D_MU / T, 0.0, D_T / T**2])
X_shift = X + np.array([SHIFT * X[2], 0, 0])
J = (M * to_physical) @ X
J_shift = (M_shift * to_physical) @ X_shift
J_gate = (M_gate * to_physical) @ X
assert abs(J_shift[0] / J[0] - 1) < 1e-8
assert abs(J_shift[2] / (J[2] - SHIFT * J[0]) - 1) < 1e-8
assert abs(J_gate[2] / J[2] - 1) > 0.1
entropy, entropy_shift = J @ X, J_shift @ X_shift
assert abs(entropy_shift / entropy - 1) < 1e-8
full = bias_currents(levels, 0.0, [D_MU, D_MU], D_T)
full_entropy = (-full[2] / (T + D_T / 2)
                + (full[2] + D_MU * full[0]) / (T - D_T / 2))
assert abs(full_entropy / entropy - 1) < 0.01

conductance = const.e**2 / const.h * M[0, 0]
seebeck = -const.k / const.e * M[0, 2] / M[0, 0]
heat_unit = const.k**2 * T / const.h
kappa_electron = heat_unit * variance
kappa_phonon_mode = heat_unit * np.pi**2 / 3

# Coulomb blocking with double occupation forbidden, from rate equations.
charging = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY * RADIUS) * 1e3
boltzmann = np.exp(-levels / kT)
occupation = boltzmann / (1 + boltzmann.sum())
tiny = 1e-4 * kT
f_l, f_r = expit(-(levels - tiny / 2) / kT), expit(-(levels + tiny / 2) / kT)
odds = (f_l + f_r) / (2 - f_l - f_r)
empty = 1 / (1 + odds.sum())
blocked = f_l * empty - (1 - f_l) * odds * empty
independent = f_l - (f_l + f_r) / 2
blocking = blocked / independent
assert np.allclose(blocking, 1 - occupation[::-1], rtol=1e-5)
M_block = response_matrix([moments[0] * blocking[0], moments[1] * blocking[1]])
seebeck_block = -const.k / const.e * M_block[0, 2] / M_block[0, 0]

# First two levels of a hard-walled sphere: zeros of j0 and j1.
zero_j1 = float(mp.findroot(lambda q: mp.tan(q) - q, 4.49))
spacing = (const.hbar**2 / (2 * MASS * const.m_e * RADIUS**2)
           * (zero_j1**2 - np.pi**2) / const.e * 1e3)
cyclotron = const.hbar * FIELD / (MASS * const.m_e) * 1e3
narrow = np.pi * g_red * thermal_kernel(levels / kT)
tail_share = [1 - n / m[0] for n, m in zip(narrow, moments)]
counts = [adaptive_moments([(e / kT, g_red)])[1] for e in levels]

print(f"Inputs: T = {T:.1f} K, B = {FIELD:.1f} T, g factor = {G_FACTOR:.1f}")
print(f"Inputs: mass = {MASS:.2f} m_e, permittivity = {PERMITTIVITY:.1f}, "
      f"radius = {RADIUS*1e9:.0f} nm")
print(f"Inputs: mean level = {MEAN_LEVEL:.2f} meV, Gamma_L = Gamma_R = "
      f"{GAMMA_LEAD*1e3:.1f} ueV")
print(f"Inputs: dT = {D_T*1e3:.0f} mK, dmu = {D_MU*1e3:.0f} ueV, "
      f"shift c = {SHIFT:.2f} meV")
print(f"Thermal energy kB T = {kT:.5f} meV; Zeeman splitting = {zeeman:.4f} meV")
print(f"Levels low, high = {levels[0]:.4f}, {levels[1]:.4f} meV")
print(f"Reduced levels low, high = {levels[0]/kT:.4f}, {levels[1]/kT:.4f}")
print(f"Reduced half-width g = {g_red:.5f}; reduced shift = {c_red:.4f}")
print(f"Final panels low, high = {counts[0]}, {counts[1]} (tolerance 1e-11)")
for name, m in zip(("low", "high"), moments):
    print(f"Moments {name}: M0, M1, M2 = {m[0]:.6e}, {m[1]:.6e}, {m[2]:.6e}")
print(f"Sums: S0, S1, S2 = {M[0,0]:.6e}, {M[0,2]:.6e}, {M[2,2]:.6e}")
print(f"Differences: D0, D1 = {M[0,1]:.6e}, {M[1,2]:.6e}")
print(f"Shifted sums: S1', S2' = {M_shift[0,2]:.6e}, {M_shift[2,2]:.6e}")
print(f"Shifted spin-heat element: D1' = {M_shift[1,2]:.6e}")
print(f"M0 share outside narrow-line estimate: low {tail_share[0]*100:.2f} %, "
      f"high {tail_share[1]*100:.2f} %")
print(f"Worst scaled quadrature error, closed-form test = {worst_quadrature:.1e}")
print(f"Stress test tolerance = {STRESS_TOL:.0e}; narrow line missed without "
      f"edges: {missed} of {len(positions)}")
print(f"Stress worst error: with edges {worst_seeded:.1e}, "
      f"without {worst_unseeded:.1e}")
print(f"Worst relative chain-Lorentzian difference = {worst_chain:.1e}")
print(f"Measured number-heat, heat-number = {measured[0,2]:.6e}, "
      f"{measured[2,0]:.6e}")
print(f"Same after shift, new forces = {measured_shift[0,2]:.6e}, "
      f"{measured_shift[2,0]:.6e}")
print(f"Same after shift, old forces = {old_forces[0,2]:.6e}, "
      f"{old_forces[2,0]:.6e}")
print(f"Same after gate shift = {measured_gate[0,2]:.6e}, "
      f"{measured_gate[2,0]:.6e}")
print(f"Old-force asymmetry = {asymmetry:.6e}; -c*S0 = {-c_red*M[0,0]:.6e}")
print(f"Conductance = {conductance*1e6:.4f} uS; thermopower = "
      f"{seebeck*1e6:.2f} uV/K")
print(f"Heat per carrier at dT=0: {M[0,2]/M[0,0]*kT:.5f} meV; shifted "
      f"{M_shift[0,2]/M_shift[0,0]*kT:.5f} meV")
print(f"Number current = {J[0]:.5e} 1/s; magnitude of charge current = "
      f"{J[0]*const.e*1e12:.4f} pA")
print(f"Spin-difference number current = {J[1]:.5e} 1/s")
print(f"Heat current, c = 0: {J[2]*AW:.3f} aW")
print(f"Energy current counted from mu + c: {J_shift[2]*AW:.3f} aW")
print(f"Heat current, levels lowered by c: {J_gate[2]*AW:.3f} aW")
print(f"Entropy production: original {entropy*AW:.4f}, shifted "
      f"{entropy_shift*AW:.4f} aW/K")
print(f"Entropy production at full bias = {full_entropy*AW:.4f} aW/K")
print(f"Full-bias minus linear: number {(full[0]/J[0]-1)*100:.3f} %, "
      f"left heat {(full[2]/J[2]-1)*100:.3f} %")
print(f"Electronic heat conductance at zero current = "
      f"{kappa_electron*1e15:.4f} fW/K")
print(f"One open phonon mode = {kappa_phonon_mode*1e15:.1f} fW/K; ratio = "
      f"{kappa_phonon_mode/kappa_electron:.0f}")
print(f"Rough charging energy = {charging:.2f} meV = {charging/kT:.0f} kB T")
print(f"Blocked-dot occupations low, high = {occupation[0]:.4f}, "
      f"{occupation[1]:.4f}")
print(f"Blocking factors low, high = {blocking[0]:.4f}, {blocking[1]:.4f}")
print(f"Blocking changes conductance by {(M_block[0,0]/M[0,0]-1)*100:.2f} %, "
      f"thermopower by {(seebeck_block/seebeck-1)*100:.2f} %")
print(f"Orbital spacing = {spacing:.1f} meV; cyclotron energy = "
      f"{cyclotron:.2f} meV")
print(f"Zeeman splitting over kB T: {zeeman/kT:.3f} at 1 K, "
      f"{zeeman/(KB*300):.4f} at 300 K")
print("PASS")
```

Running it gives:

```
Inputs: T = 1.0 K, B = 4.0 T, g factor = 1.2
Inputs: mass = 0.08 m_e, permittivity = 12.5, radius = 10 nm
Inputs: mean level = 0.30 meV, Gamma_L = Gamma_R = 1.0 ueV
Inputs: dT = 10 mK, dmu = 5 ueV, shift c = 0.10 meV
Thermal energy kB T = 0.08617 meV; Zeeman splitting = 0.2778 meV
Levels low, high = 0.1611, 0.4389 meV
Reduced levels low, high = 1.8692, 5.0935
Reduced half-width g = 0.01160; reduced shift = 1.1605
Final panels low, high = 28, 27 (tolerance 1e-11)
Moments low: M0, M1, M2 = 4.219614e-03, 7.827275e-03, 1.465263e-02
Moments high: M0, M1, M2 = 2.282162e-04, 1.131582e-03, 5.741279e-03
Sums: S0, S1, S2 = 4.447830e-03, 8.958857e-03, 2.039391e-02
Differences: D0, D1 = 3.991398e-03, 6.695694e-03
Shifted sums: S1', S2' = 3.797365e-03, 5.590931e-03
Shifted spin-heat element: D1' = 2.063869e-03
M0 share outside narrow-line estimate: low -0.03 %, high 3.16 %
Worst scaled quadrature error, closed-form test = 2.7e-11
Stress test tolerance = 1e-08; narrow line missed without edges: 20 of 20
Stress worst error: with edges 3.3e-14, without 8.0e-06
Worst relative chain-Lorentzian difference = 1.1e-04
Measured number-heat, heat-number = 8.958857e-03, 8.958857e-03
Same after shift, new forces = 3.797365e-03, 3.797365e-03
Same after shift, old forces = 8.958857e-03, 3.797365e-03
Same after gate shift = 8.347488e-03, 8.347488e-03
Old-force asymmetry = -5.161493e-03; -c*S0 = -5.161493e-03
Conductance = 0.1723 uS; thermopower = -173.57 uV/K
Heat per carrier at dT=0: 0.17357 meV; shifted 0.07357 meV
Number current = 7.24413e+06 1/s; magnitude of charge current = 1.1606 pA
Spin-difference number current = 6.22073e+06 1/s
Heat current, c = 0: 208.210 aW
Energy current counted from mu + c: 92.147 aW
Heat current, levels lowered by c: 181.651 aW
Entropy production: original 7.8853, shifted 7.8853 aW/K
Entropy production at full bias = 7.8854 aW/K
Full-bias minus linear: number -0.002 %, left heat -1.393 %
Electronic heat conductance at zero current = 0.6757 fW/K
One open phonon mode = 946.4 fW/K; ratio = 1401
Rough charging energy = 11.52 meV = 134 kB T
Blocked-dot occupations low, high = 0.1329, 0.0053
Blocking factors low, high = 0.9947, 0.8671
Blocking changes conductance by -1.18 %, thermopower by -0.97 %
Orbital spacing = 49.2 meV; cyclotron energy = 5.79 meV
Zeeman splitting over kB T: 3.224 at 1 K, 0.0107 at 300 K
PASS
```
